\section*{Interband Strengths of Heavy and Light Holes in a (001) Well}

\section*{Setting and conventions}

A quantum well of a zinc-blende semiconductor is grown along $z=[001]$. At the zone centre the conduction band has the orbital $|S\rangle$ with spin $\uparrow$ or $\downarrow$. The valence band has the orbitals $|X\rangle,|Y\rangle,|Z\rangle$ with either spin. Valence energies are electron energies measured from the bulk band edge of the well, so confinement makes them negative.

Let $C=\hbar^2/2m_0$. The kinetic energy acts on the valence orbitals as
\begin{equation}
T_{ii}=-C\left[(\gamma_1+4\gamma_2)k_i^2+(\gamma_1-2\gamma_2)(k^2-k_i^2)\right],\qquad
T_{ij}=-6C\gamma_3k_ik_j\ (i\neq j),
\label{kin}
\end{equation}
where $\gamma_1,\gamma_2,\gamma_3$ are the Luttinger parameters and $k_z=-i\,d/dz$ in the well. The spin--orbit energy is $\frac{\Delta}{3}(\mathbf L\cdot\boldsymbol\sigma-1)$, with $L_i|R_j\rangle=i\sum_k\epsilon_{ijk}|R_k\rangle$ and $(R_1,R_2,R_3)=(X,Y,Z)$. The potential $U(z)$ is the same for all valence orbitals.

Light is linearly polarised along the real unit vector $\mathbf e$, at angle $\vartheta$ to $z$. Its wavevector is neglected. The \emph{strength} of a transition is the squared matrix element of $\mathbf e\cdot\mathbf p$ for one conduction spin, summed over the two degenerate hole states. Parts (a) to (e) concern zero in-plane wavevector.

\section*{(a) Separating orbital and envelope}

\textbf{Question.} Show that the matrix element is an envelope overlap times a bulk matrix element, and that one constant fixes all the bulk elements.

\textbf{Answer.} Write the states as $f_e(z)u_c$ and $f_h(z)u_h$, where the $u$ are cell-periodic. Since $\mathbf p$ is a derivative,
\begin{equation}
\mathbf p(f_hu_h)=f_h\,\mathbf p u_h+u_h\,\mathbf p f_h .
\end{equation}
The envelopes vary slowly over a unit cell, so each integral splits into a cell average and an envelope integral:
\begin{equation}
\langle f_eu_c|\mathbf e\cdot\mathbf p|f_hu_h\rangle
=\langle f_e|f_h\rangle\langle u_c|\mathbf e\cdot\mathbf p|u_h\rangle
+\langle f_e|\mathbf e\cdot\mathbf p|f_h\rangle\langle u_c|u_h\rangle .
\end{equation}
The last term vanishes because conduction and valence orbitals are orthogonal.

A half-turn about $z$ leaves $S$ and $Z$ unchanged but reverses $p_x$, so $\langle S|p_x|Z\rangle=0$. A half-turn about $x$ leaves $S$ and $p_x$ unchanged but reverses $Y$, so $\langle S|p_x|Y\rangle=0$. The threefold rotation about $[111]$ permutes the axes and makes the three remaining elements equal:
\begin{equation}
\langle S|p_i|R_j\rangle=p_0\,\delta_{ij},\qquad P^2\equiv|p_0|^2 .
\label{pij}
\end{equation}
Momentum does not act on spin, so the spin is conserved.

\section*{(b) The band-edge states}

\textbf{Question.} Diagonalise $\mathbf L\cdot\boldsymbol\sigma$ and find the states at the top of the valence band.

\textbf{Answer.} Define $|\pm\rangle=(|X\rangle\pm i|Y\rangle)/\sqrt2$, $L_\pm=L_x\pm iL_y$ and $s_\pm=(\sigma_x\pm i\sigma_y)/2$. Then
\begin{equation}
\mathbf L\cdot\boldsymbol\sigma=L_z\sigma_z+L_+s_-+L_-s_+ .
\end{equation}
The definition of $L_i$ gives $L_z|+\rangle=|+\rangle$, $L_z|Z\rangle=0$ and $L_+|+\rangle=0$. It also gives
\begin{align}
L_+|Z\rangle&=-i|Y\rangle+i(i|X\rangle)=-\sqrt2\,|+\rangle,\\
L_-|+\rangle&=\tfrac1{\sqrt2}\left[i(i|Z\rangle)-i(-i|Z\rangle)\right]=-\sqrt2\,|Z\rangle .
\end{align}
Hence $|+\uparrow\rangle$ is an eigenstate with eigenvalue 1. The states $|Z\uparrow\rangle,|+\downarrow\rangle$ form the block
\begin{equation}
\begin{pmatrix}0&-\sqrt2\\-\sqrt2&-1\end{pmatrix},\qquad
\lambda^2+\lambda-2=0,\qquad \lambda=1,\,-2 .
\end{equation}
For $\lambda=1$ the first row gives $a=-\sqrt2\,b$; for $\lambda=-2$ it gives $b=\sqrt2\,a$. After normalisation,
\begin{align}
|H\rangle&=|+\uparrow\rangle, &
|L\rangle&=\sqrt{\tfrac23}\,|Z\uparrow\rangle-\sqrt{\tfrac13}\,|+\downarrow\rangle,\label{HL}\\
&&|O\rangle&=\sqrt{\tfrac13}\,|Z\uparrow\rangle+\sqrt{\tfrac23}\,|+\downarrow\rangle .\label{SO}
\end{align}
The first two have spin--orbit energy 0 and the split-off state $|O\rangle$ has $-\Delta$. Time reversal conjugates the orbital and maps $\uparrow\to\downarrow$, $\downarrow\to-\uparrow$. The partners are therefore
\begin{equation}
|H'\rangle=|-\downarrow\rangle,\qquad
|L'\rangle=\sqrt{\tfrac23}\,|Z\downarrow\rangle+\sqrt{\tfrac13}\,|-\uparrow\rangle .
\label{partners}
\end{equation}

\section*{(c) What the well selects}

\textbf{Question.} In bulk these four states are degenerate and any combination is allowed. Show that the well selects the states above, and find their masses along $z$.

\textbf{Answer.} With $k_x=k_y=0$, equation (\ref{kin}) is diagonal in orbital and spin. It equals $-C(\gamma_1-2\gamma_2)k_z^2$ for $X$ and $Y$, and $-C(\gamma_1+4\gamma_2)k_z^2$ for $Z$. Because $X$ and $Y$ have equal energies, the operator is also diagonal in $|\pm\rangle$. The states $H,H'$ contain $|+\uparrow\rangle$ and $|-\downarrow\rangle$, neither of which occurs in $L,L'$ or in the split-off pair. Nothing in this model couples them, whatever the shape of $U(z)$.

The inverse masses, in units of $1/m_0$, are weighted by the orbital content:
\begin{equation}
\frac{m_0}{m_H}=\gamma_1-2\gamma_2,\qquad
\frac{m_0}{m_L}=\tfrac23(\gamma_1+4\gamma_2)+\tfrac13(\gamma_1-2\gamma_2)=\gamma_1+2\gamma_2 .
\end{equation}
For $\gamma_2>0$ the $H$ states are heavy along $z$ and lie closer to the band edge. The light hole does couple to the split-off state; this is neglected until part (e).

\section*{(d) The strengths}

\textbf{Question.} For equal envelope overlaps of unity, find the strengths for any $\vartheta$, and the heavy-to-light ratios in plane and along growth.

\textbf{Answer.} Take the conduction state $S\uparrow$. Equation (\ref{pij}) picks out the spin-up parts of (\ref{HL}) and (\ref{partners}):
\begin{align}
\langle S\uparrow|\mathbf e\cdot\mathbf p|H\rangle&=\frac{p_0}{\sqrt2}(e_x+ie_y), &
\langle S\uparrow|\mathbf e\cdot\mathbf p|H'\rangle&=0,\\
\langle S\uparrow|\mathbf e\cdot\mathbf p|L\rangle&=\sqrt{\tfrac23}\,p_0e_z, &
\langle S\uparrow|\mathbf e\cdot\mathbf p|L'\rangle&=\frac{p_0}{\sqrt6}(e_x-ie_y).
\end{align}
The two hole states of a pair are distinct, so squares are added, not amplitudes. With $e_x^2+e_y^2=\sin^2\vartheta$ and $e_z^2=\cos^2\vartheta$,
\begin{equation}
M_H=\frac{P^2}{2}\sin^2\vartheta,\qquad
M_L=\frac{P^2}{6}\sin^2\vartheta+\frac{2P^2}{3}\cos^2\vartheta .
\label{main}
\end{equation}
In the common unit $P^2/6$ the pairs (heavy : light) are
\begin{equation}
\boxed{\text{in plane }3:1,\qquad\text{along growth }0:4.}
\end{equation}
The zero has a simple origin: the heavy hole contains no $Z$ orbital, and only $Z$ responds to $p_z$.

Two sums confirm the bookkeeping. For any $\vartheta$, $M_H+M_L=\frac23P^2$, so the two bands together are isotropic, as cubic symmetry requires of the full band edge. Summed over three perpendicular polarisations, each band gives $P^2$: $\frac12+\frac12+0$ and $\frac16+\frac16+\frac23$. The well redistributes strength among polarisations. At $\tan^2\vartheta=2$ both bands have strength $P^2/3$, which is also the average of each over all directions of $\mathbf e$.

These are strengths, not absorption coefficients. Absorption also contains the joint density of states, which differs between the subbands, and the carrier occupation.

\section*{(e) A 10 nm GaAs well}

\textbf{Question.} Rough typical values for GaAs between Al$_{0.3}$Ga$_{0.7}$As barriers at 300 K are: gap $E_g=1.42$ eV, $\Delta=0.34$ eV, $E_P=2P^2/m_0=26$ eV, electron mass $0.067\,m_0$, $\gamma_1,\gamma_2,\gamma_3=7.0,2.1,2.9$, and band offsets of 0.24 eV (conduction) and 0.13 eV (valence). The masses are taken equal in well and barrier. Find the ideal strengths, then the effects of unequal overlaps and of split-off mixing.

\textbf{Answer.} \emph{Ideal values.} In the energy measure $2|p|^2/m_0$, the heavy hole has $26/2=13.0$ eV in plane. The light hole has $26/6=4.33$ eV in plane and $2\times26/3=17.3$ eV along growth.

\emph{Overlaps.} A convenient scale is $E_k=C(\pi/L)^2=3.76$ meV for $L=10$ nm. The even ground level $E$ of a well of depth $U_0$ and mass $m$ satisfies
\begin{equation}
\tan\frac{qL}{2}=\frac{\kappa}{q},\qquad
q=\frac{\pi}{L}\sqrt{\frac{mE}{m_0E_k}},\qquad
\kappa=\frac{\pi}{L}\sqrt{\frac{m(U_0-E)}{m_0E_k}} .
\end{equation}
The levels and envelopes were computed by diagonalisation with 40 sine functions in a 30 nm box. The levels lie 32.4 meV (electron), 7.5 meV (heavy hole) and 22.3 meV (light hole) from their band edges. For the electron, $qL/2=1.194$, so the left side is 2.53, and the right side is $\sqrt{207.6/32.4}=2.53$.

The squared overlaps with the electron are 0.987 (heavy) and 0.998 (light), so the in-plane ratio becomes $3\times0.9866/0.9977=2.97$. The heavy hole overlaps less because its envelope matches the electron's less well: $1/\kappa$ is 0.9 nm for it, against 1.7 nm for the electron and 2.0 nm for the light hole. The overlap is unity when $mU_0$ equals the electron's value, at an inverse hole mass of 8.1, and falls on either side.

\emph{Split-off mixing.} Hard walls give a closed result, because every component then has the same envelope, with $k_z^2=(\pi/L)^2$. The kinetic energies are $h_Z=-(\gamma_1+4\gamma_2)E_k$ and $h_+=-(\gamma_1-2\gamma_2)E_k$. From (\ref{HL}) and (\ref{SO}),
\begin{align}
W&=\langle L|T|O\rangle=\tfrac{\sqrt2}{3}(h_Z-h_+)=-2\sqrt2\,\gamma_2E_k,\\
E_L&=-(\gamma_1+2\gamma_2)E_k,\qquad
E_O=-\Delta+\tfrac13h_Z+\tfrac23h_+=-\Delta-\gamma_1E_k .
\end{align}
The upper state is $\cos\theta\,|L\rangle+\sin\theta\,|O\rangle$. Its energy is $\frac12(E_L+E_O)+\frac12(E_L-E_O)\cos2\theta+W\sin2\theta$, which is largest when
\begin{equation}
\tan2\theta=\frac{2W}{E_L-E_O}=-\frac{4\sqrt2\,\gamma_2E_k}{\Delta-2\gamma_2E_k} .
\end{equation}
Its amplitude on $|Z\uparrow\rangle$ is $\sqrt{2/3}\,(\cos\theta+\sin\theta/\sqrt2)$, and on $|+\downarrow\rangle$ it is $-\sqrt{1/3}\,(\cos\theta-\sqrt2\sin\theta)$. Squaring as in part (d),
\begin{equation}
M_L^{\rm plane}=\frac{P^2}{6}(\cos\theta-\sqrt2\sin\theta)^2,\qquad
M_L^{\rm growth}=\frac{2P^2}{3}\left(\cos\theta+\frac{\sin\theta}{\sqrt2}\right)^2 .
\end{equation}
Since $\theta<0$, the in-plane strength rises and the growth strength falls. Confinement costs the $Z$ orbital most, so the upper state sheds some of it.

Here $\tan2\theta=-44.7/324=-0.138$, so $\theta=-0.0685$. The light-hole strengths are $0.200P^2$ and $0.601P^2$, and the in-plane ratio is $0.5/0.1996=2.505$. To first order in $E_k/\Delta$ the ratio is $3(1-8\gamma_2E_k/\Delta)$. For hard walls the ideal 3 is thus the limit of a wide well or a large $\Delta$, and the deviation grows as $1/L^2$ while it is small; at 10 nm the first-order formula gives 2.44. The finite well does not follow this law. There mixing supplies 3\%, 7\%, 13\%, 15\% and 13\% of the in-plane light-hole strength at $L=20$, 10, 5, 3 and 2 nm, and a large $\Delta$ at 10 nm leaves the overlap value 2.97.

\emph{Both effects together.} Diagonalising all six valence components in the finite well, with the same sine functions, gives the following strengths in units of $P^2$.
\begin{center}
\begin{tabular}{lcc}
 & in plane & growth\\
heavy hole & 0.4933 & 0\\
light hole & 0.1795 & 0.6388
\end{tabular}
\end{center}
The in-plane ratio is 2.75, which is 8\% below 3, and the light hole has a growth-to-in-plane ratio of 3.56 instead of 4. Mixing is weaker than with hard walls because the envelope is less sharply curved. The one-band light-hole level of 22.3 meV includes a positive barrier energy, so its kinetic part is below 22.3 meV, against $11.2\times3.76=42.1$ meV for hard walls.

\emph{Dipole lengths.} The commutator of $\mathbf r$ with the Hamiltonian, with the spin--orbit part of the velocity neglected, gives $|r|=\hbar|p|/(m_0E)$ for transition energy $E$. For strength $sP^2$ this is $|r|=\sqrt{CE_Ps}/E$. The transition energies are $1.42+0.0324+0.0075=1.460$ eV (heavy) and 1.474 eV (light, with its six-band level of 21.7 meV). The dipole lengths are 0.48 nm for the heavy hole in plane, and 0.29 nm in plane and 0.54 nm along growth for the light hole.

\section*{(f) Away from the zone centre, and in a field}

\textbf{Question.} How does the growth-polarised strength of the top subband start with in-plane wavevector $k_x$ in a symmetric well? How large is it at room temperature, and what does a field along growth change?

\textbf{Answer.} The electron envelope is even, so growth polarisation needs an even $Z$ envelope in the hole state. At $k_x=0$ the top state has even $X$ and $Y$ envelopes. In equation (\ref{kin}) the only term linear in $k_x$ is $-6C\gamma_3k_xk_z$, which contains one derivative and reverses parity. Spin--orbit coupling leaves parity unchanged. Everything admixed at first order is therefore odd and does not overlap the electron.

At second order, the $k_x^2$ terms act differently on $X$ and $Y$. They mix $|+\uparrow\rangle$ with $|-\uparrow\rangle$, hence with $L'$, which contains $Z$. The $k_xk_z$ term taken twice enters at the same order; here it lowers the small-$k_x$ strength by about 15\%. The amplitude starts as $k_x^2$ and the strength as $k_x^4$. The six-band calculation gives a power of 4.00 between $k_x=0.005$ and $0.01$ nm$^{-1}$. This law rests on the inversion symmetry of (\ref{kin}). A real zinc-blende crystal has small inversion-asymmetry terms, such as $k_x$ and $k_xk_z^2$, which couple $H$ to $L$ without changing envelope parity, so the strength then starts as $k_x^2$. Adding rough GaAs coefficients to the valence Hamiltonian alone raises it by about $10^{-4}P^2$ at $0.05$ nm$^{-1}$, a third of the value there, and by less than 10\% at $0.1$ nm$^{-1}$.

An electron with kinetic energy $k_BT=25.9$ meV has $k=(\pi/L)\sqrt{0.067\times25.85/3.76}=0.213$ nm$^{-1}$. With the electron envelope held fixed and the in-plane value averaged over $x$ and $y$, the strengths in units of $P^2$ are:
\begin{center}
\begin{tabular}{ccc}
$k_x$ (nm$^{-1}$) & in plane & growth\\
0.050 & 0.491 & 0.0003\\
0.100 & 0.481 & 0.0067\\
0.213 & 0.347 & 0.180
\end{tabular}
\end{center}
At the thermal wavevector the growth strength is about half the in-plane one, so the zone-centre zero no longer describes the subband. The table is for $\mathbf k$ along $[100]$. Along $[110]$, where $\gamma_3$ replaces $\gamma_2$ in the mixing, the growth values are 0.0007, 0.013 and 0.200. Averaged over the subband with Boltzmann weights for electron and hole at 300 K, the strengths are 0.39 in plane and 0.13 along growth.

A field $F=0.05$ MV/cm along $z$ drops 50 meV across the well. In this model the heavy-hole growth strength at the zone centre stays zero, because part (c) holds for any $U(z)$. Away from the centre the field removes the parity rule, so the growth strength starts as $k_x^2$; at $0.05$ nm$^{-1}$ it is $0.00145P^2$, against $0.00034P^2$ without the field. The in-plane strengths fall to $0.365P^2$ (heavy) and $0.157P^2$ (light), a ratio of 2.33. The field pulls electron and hole apart. For hard walls the level spacing varies as $1/m$, so the field admixture of the next level varies as $m$; the heavy hole, four times heavier along $z$, shifts more. In the finite well the contrast is smaller than the mass ratio: the one-band centroids move by 1.7 nm (heavy) and 1.1 nm (light).

Tunnelling alone leaves the light hole a sharp level. Let $\phi$ be its energy distance below the barrier at the edge towards which it is pulled. The tunnelling exponent of a wide triangular barrier, $\frac43\sqrt{\gamma_1+2\gamma_2}^{\,-1}\phi^{3/2}/(\sqrt C\,eF)$, is 10.3 (10.1 if split-off mixing is included in the barrier decay constant), so the transmission per attempt is of order $e^{-10}$. The one-band resonance has a tunnelling time of about 1 ns. Its tunnelling width is therefore below 1 $\mu$eV, but the time is comparable with a radiative lifetime. At 300 K the factor $e^{-\phi/k_BT}\approx0.04$ is far larger than $e^{-10}$, so thermal escape over the barrier is the faster loss.

\textbf{Real wells.} The parameters are rough values. With typical barrier values (electron mass $0.092\,m_0$, $\gamma_1=6.0$, $\gamma_2=1.7$, $\Delta=0.32$ eV) in place of equal masses, the electron level drops to 30 meV and the ratios 2.97 and 2.75 become 2.96 and 2.76. In particular $E_P$ is uncertain by some 10\%, which rescales all strengths in energy units together. Temperature damages the ideal picture in two ways. The spread of wavevector takes the growth strength of the top subband from 0 to $0.18P^2$ at the thermal wavevector along $[100]$, and to $0.13P^2$ on average. The light-hole level lies only 14 meV below the heavy-hole one, with a Boltzmann factor of 0.58, so even at the zone centre the occupied states give a growth-to-in-plane ratio of $0.58\times0.639/(0.493+0.58\times0.180)=0.62$. The conduction state is also not purely $S$-like. An eight-band diagonalisation at the electron's root-mean-square $k_z$ gives 1.8\% valence character, which suggests corrections of a few per cent. Excitons, strain and the heavy--light mixing at low-symmetry interfaces are left out and not sized. In an undoped, unpumped well absorption involves no thermal occupation, and close to the heavy-hole edge it favours in-plane polarisation by an amount that depends on the line shape. With a Gaussian broadening of 12 meV full width the growth-to-in-plane ratio is 0.02 at the edge, 0.11 at 5 meV above it and about 1.1 from 20 to 100 meV above it; it falls to about 0.7 at 120 to 140 meV, where the second electron subband contributes. A Lorentzian of the same width lets the light-hole tail reach the edge and gives about 0.4 there. For emission summed over all photon energies, a strong in-plane preference needs a heavy-hole-like top subband, occupied states near the zone centre, and a heavy--light splitting large against $k_BT$. For this well at 300 K, Boltzmann occupation of all subbands and wavevectors leaves a growth-to-in-plane ratio of about 0.76.
